# Figure of merit of two joined linear thermoelectric elements: an upper bound

A calculation that ranks thermoelectric legs at one working temperature soon meets a choice. Once the best leg has been found, should one also scan combinations of it with the others, side by side or end to end, in the hope of a higher figure of merit? If each element keeps its own transport coefficients when joined, and the response is linear, the scan can be dropped: no such combination exceeds its better member. This is proved below in two ways. The first uses the positivity of the Onsager matrices directly. The second solves for the joined device and shows how much is lost.

## The elements and their figure of merit

An element has a left and a right end, near a common temperature \(T\). Let \(\Delta V\) and \(\Delta T\) be the voltage and temperature at the left end minus those at the right, and count currents as positive from left to right. The voltage is the one a voltmeter reads, that is, the electrochemical potential per unit charge. In linear response

\[
I=G(\Delta V+S\,\Delta T),\qquad Q=TS\,I+K\,\Delta T .
\tag{1}
\]

Here \(G=1/R\) is the electrical conductance at \(\Delta T=0\). The Seebeck coefficient \(S\) fixes the open-circuit voltage, \(\Delta V=-S\Delta T\), and \(K\) is the thermal conductance at \(I=0\). The Peltier coefficient is \(TS\) by Onsager symmetry, which assumes that no magnetic field acts. With the entropy current \(J_S=Q/T\), inserting \(I\) into \(Q\) gives

\[
\begin{pmatrix} I\\ J_S\end{pmatrix}=L\begin{pmatrix}\Delta V\\ \Delta T\end{pmatrix},\qquad
L=\begin{pmatrix} G & GS\\ GS & K/T+GS^2\end{pmatrix}.
\tag{2}
\]

Positivity comes from the second law. Energy conservation makes the heat leaving on the right equal to \(Q+I\Delta V\), where \(Q\) is the heat entering on the left. To second order in the drops, the entropy produced per unit time is therefore \(I\Delta V/T+Q\Delta T/T^2\). Multiplying by \(T\) and using (1),

\[
I\Delta V+J_S\Delta T=I(\Delta V+S\Delta T)+\frac{K\Delta T^2}{T}
=\frac{I^2}{G}+\frac{K\Delta T^2}{T}.
\]

The left side is the quadratic form of \(L\). We assume that it is positive for all nonzero drops, so \(L\) is positive definite. Then \(L_{11}=G>0\), and

\[
\det L=G\left(\frac KT+GS^2\right)-G^2S^2=\frac{GK}{T}>0
\]

gives \(K>0\). Conversely, \(G>0\) and \(K>0\) make \(L\) positive definite.

The figure of merit, written \(\zeta\) for short, is

\[
\zeta\equiv zT=\frac{GS^2T}{K}=\frac{L_{12}^2}{\det L}.
\tag{3}
\]

It is useful to introduce the coupling \(r=|L_{12}|/\sqrt{L_{11}L_{22}}\). Since \(L_{11}L_{22}=\det L+L_{12}^2\),

\[
r^2=\frac{L_{12}^2}{\det L+L_{12}^2}=\frac{\zeta}{1+\zeta}<1 ,
\tag{4}
\]

so \(r\) and \(\zeta\) rise together.

This number ranks generators because it fixes their best efficiency. Take \(\Delta T>0\) and \(S>0\); for \(S<0\), reverse the signs of voltage and current. The power delivered to a load is \(-I\Delta V\), the heat drawn is \(TJ_S\), and the Carnot efficiency is \(\eta_C=\Delta T/T\) to leading order. Put \(u=\sqrt{L_{11}}\,\Delta V\), \(w=\sqrt{L_{22}}\,\Delta T\) and \(t=-u/w\). Then \(I=\sqrt{L_{11}}(u+rw)\) and \(J_S=\sqrt{L_{22}}(ru+w)\), so that

\[
\frac{\eta}{\eta_C}=\frac{-I\Delta V}{J_S\Delta T}=\frac{-u(u+rw)}{w(ru+w)}=\frac{t(r-t)}{1-rt},\qquad 0<t<r .
\]

Define \(t_0\) between 0 and 1 by \(r=2t_0/(1+t_0^2)\). Then

\[
t_0^2(1-rt)-t(r-t)=t^2-rt(1+t_0^2)+t_0^2=(t-t_0)^2\ge0 .
\]

Dividing by \(1-rt>0\) shows that \(\eta/\eta_C\le t_0^2\), with equality at \(t=t_0\), which lies below \(r\). Solving for \(t_0\) gives \(t_0=(1-\sqrt{1-r^2})/r\), and (4) gives \(\sqrt{1-r^2}=1/\sqrt{1+\zeta}\). Hence

\[
\left(\frac{\eta}{\eta_C}\right)_{\max}=\frac{1-\sqrt{1-r^2}}{1+\sqrt{1-r^2}}
=\frac{\sqrt{1+\zeta}-1}{\sqrt{1+\zeta}+1}.
\tag{5}
\]

A bound on \(\zeta\) is thus also a bound on the best linear-response efficiency relative to Carnot.

## First derivation: positivity of a modified matrix

Let \(\zeta_0\) be the larger of \(\zeta_1\) and \(\zeta_2\), and let \(\rho=\sqrt{\zeta_0/(1+\zeta_0)}\) be the corresponding coupling. For any Onsager matrix define

\[
D(L)=\begin{pmatrix}\rho L_{11}&L_{12}\\ L_{12}&\rho L_{22}\end{pmatrix}.
\]

Its diagonal entries are not negative, so it is positive semidefinite exactly when its determinant is not negative, that is, when \(L_{12}^2\le\rho^2L_{11}L_{22}\). This says \(r\le\rho\), which by (4) is the same as \(\zeta\le\zeta_0\). The condition on the figure of merit has become a positivity condition.

**Parallel.** Both elements have the same drops, and their currents add, so \(L=L_1+L_2\). Because \(D\) is linear in \(L\),

\[
D(L_1+L_2)=D(L_1)+D(L_2).
\]

Both terms on the right are positive semidefinite by the choice of \(\zeta_0\). The quadratic form of a sum is the sum of the quadratic forms, so the left side is positive semidefinite too. Therefore \(\zeta_{\rm par}\le\zeta_0\).

**Series.** The electric current is the same in both elements. So is the entropy current to first order, since Joule heat and the change of \(T\) along the device alter it only at second order. The drops add, so \(L^{-1}=L_1^{-1}+L_2^{-1}\). The inverse of a \(2\times2\) symmetric matrix is

\[
L^{-1}=\frac1{\det L}\begin{pmatrix}L_{22}&-L_{12}\\-L_{12}&L_{11}\end{pmatrix},
\]

and its determinant is \(1/\det L\). Its off-diagonal element squared, divided by its determinant, is

\[
\frac{(L_{12}/\det L)^2}{1/\det L}=\frac{L_{12}^2}{\det L}=\zeta .
\]

Inversion thus preserves both positive definiteness and \(\zeta\). The parallel argument, applied to the inverses, gives \(\zeta_{\rm ser}\le\zeta_0\).

**Equality.** Write \(a_i,b_i,c_i\) for \(L_{11},L_{22},L_{12}\) of element \(i\). In components the parallel proof reads

\[
|c_1+c_2|\le\rho\left(\sqrt{a_1b_1}+\sqrt{a_2b_2}\right)\le\rho\sqrt{(a_1+a_2)(b_1+b_2)} .
\tag{6}
\]

The last step holds because

\[
(a_1+a_2)(b_1+b_2)-\left(\sqrt{a_1b_1}+\sqrt{a_2b_2}\right)^2=\left(\sqrt{a_1b_2}-\sqrt{a_2b_1}\right)^2 .
\]

For \(\zeta_0>0\), equality throughout requires \(c_1\) and \(c_2\) to have the same sign, both couplings to equal \(\rho\), and \(a_1/a_2=b_1/b_2\). Then \(c_1/c_2\) has this value too, and the matrices are proportional. In transport terms, \(S_1=S_2\) and \(K_1/G_1=K_2/G_2\). Proportional matrices clearly do give equality, and the same condition holds in series, since their inverses are also proportional.

## Second derivation: solving for the joined device

**Parallel.** At \(\Delta T=0\) the conductances add: \(G=G_1+G_2\). At zero total current, \(\Delta V=-S\Delta T\) with

\[
S=\frac{G_1S_1+G_2S_2}{G_1+G_2}.
\]

The current in each element need not vanish. From (1),

\[
I_1=G_1(S_1-S)\Delta T=\frac{G_1G_2}{G_1+G_2}(S_1-S_2)\Delta T=-I_2 .
\]

This loop current carries Peltier heat \(TS_1I_1+TS_2I_2=T(S_1-S_2)I_1\). Adding ordinary conduction and dividing by \(\Delta T\),

\[
K=K_1+K_2+k,\qquad k=\frac{G_1G_2}{G_1+G_2}\,T(S_1-S_2)^2 .
\]

The numerator of \(\zeta\) loses the same quantity. Expanding squares gives

\[
(G_1+G_2)(G_1S_1^2+G_2S_2^2)-(G_1S_1+G_2S_2)^2=G_1G_2(S_1-S_2)^2 .
\]

Multiply by \(T/(G_1+G_2)\) and use \(G_iS_i^2T=\zeta_iK_i\). The result is \(GS^2T=\zeta_1K_1+\zeta_2K_2-k\), and hence

\[
\zeta_{\rm par}=\frac{\zeta_1K_1+\zeta_2K_2-k}{K_1+K_2+k}.
\tag{7}
\]

Since \(k\ge0\) and \(K_i>0\), this is at most the average of \(\zeta_1\) and \(\zeta_2\) weighted by \(K_i\), which cannot exceed the larger of them.

**Series.** At open circuit the same heat crosses both elements, \(Q=K_1\Delta T_1=K_2\Delta T_2\). The temperature drops add and so do the Seebeck voltages, which gives

\[
\frac1K=\frac1{K_1}+\frac1{K_2},\qquad
S=K\left(\frac{S_1}{K_1}+\frac{S_2}{K_2}\right)=\frac{S_1K_2+S_2K_1}{K_1+K_2}.
\]

To find the resistance, hold both outer ends at \(T\) and pass a current \(I\) from element 1 to element 2. If the joint warms by \(\theta\), then \(\Delta T_1=-\theta\) and \(\Delta T_2=\theta\). Continuity of heat at the joint requires

\[
TS_1I-K_1\theta=TS_2I+K_2\theta
\quad\Rightarrow\quad
\theta=\frac{T(S_1-S_2)I}{K_1+K_2}.
\]

Each voltage drop is \(R_iI-S_i\Delta T_i\), so their sum is \((R_1+R_2)I+(S_1-S_2)\theta\). Thus

\[
R=R_1+R_2+q,\qquad q=\frac{T(S_1-S_2)^2}{K_1+K_2}.
\]

The same expansion of squares, now with weights \(1/K_i\) in place of \(G_i\), gives

\[
\frac{S^2}{K}=\frac{S_1^2}{K_1}+\frac{S_2^2}{K_2}-\frac{(S_1-S_2)^2}{K_1+K_2}.
\]

Multiplying by \(T\), using \(S_i^2T/K_i=\zeta_iR_i\), and dividing by \(R\),

\[
\zeta_{\rm ser}=\frac{\zeta_1R_1+\zeta_2R_2-q}{R_1+R_2+q}.
\tag{8}
\]

The bound follows as before, now with weights \(R_i\).

The relative penalty is the same in both joints. Because \(G_1G_2/(G_1+G_2)=1/(R_1+R_2)\),

\[
\delta\equiv\frac{k}{K_1+K_2}=\frac{q}{R_1+R_2}=\frac{T(S_1-S_2)^2}{(R_1+R_2)(K_1+K_2)} .
\tag{9}
\]

If \(\zeta_1=\zeta_2=\zeta\), both joints therefore give \((\zeta-\delta)/(1+\delta)\). Equal figures of merit are not enough to avoid a loss; the Seebeck coefficients must agree as well.

**Passive parts.** Two limits of these formulas describe common parasitic effects. A heat bypass without electrical conduction has \(G_2=0\), so \(k=0\) and \(\zeta=\zeta_1K_1/(K_1+K_2)\). A thin contact with \(S_2=0\) and \(K_2\to\infty\) has \(q\to0\), so \(\zeta=\zeta_1R_1/(R_1+R_2)\).

## Two legs in numbers

Take two p-type legs at 300 K, each 1 mm long and 1 mm² in section. Leg A has \(S=200\) µV/K, electrical conductivity 1000 S/cm and thermal conductivity 1.5 W/(m K). Leg B has 120 µV/K, 2500 S/cm and 2.5 W/(m K). Then \(R_A=10\) mΩ, \(K_A=1.5\) mW/K, \(R_B=4\) mΩ and \(K_B=2.5\) mW/K. For A,

\[
\zeta_A=\frac{(200\times10^{-6})^2\times300}{0.010\times0.0015}=0.80,
\]

and likewise \(\zeta_B=0.432\).

In parallel, \(k=0.137\) mW/K, and (7) gives

\[
\zeta_{\rm par}=\frac{0.80\times1.5+0.432\times2.5-0.137}{4.0+0.137}=0.518 .
\]

At an open-circuit difference of 10 K the loop current is 57 mA. In series, \(q=0.48\) mΩ, and (8) gives

\[
\zeta_{\rm ser}=\frac{0.80\times10+0.432\times4-0.48}{14+0.48}=0.639 .
\]

With equal end temperatures, 0.1 A from A to B warms the joint by 0.60 K. Both penalties are \(\delta=0.034\). The series value is higher because A holds most of the resistance, while B holds most of the thermal conductance. These values belong to equal leg dimensions; changing the dimensions changes the weights and the penalty \(\delta\), but not the bound. It can also reverse the order: with B three times longer, the parallel joint gives 0.608 and the series joint 0.542.

The first derivation can be read from the same legs. The chain (6) becomes \(0.0500\le0.0564\le0.0571\) A/K, with \(\rho=0.667\). The larger gap is the first one, which arises here because B has the weaker coupling, 0.549. By (5) the best efficiencies relative to Carnot are 0.146 for A, 0.104 in parallel and 0.123 in series.

To isolate the effect of unequal Seebeck coefficients, replace B by an element C with \(R=10\) mΩ, \(S=120\) µV/K and \(K=0.54\) mW/K, for which \(\zeta\) is again 0.80. Both joints with A give 0.719, as (9) requires. C is a model element, not a material. Its \(RK/T=1.80\times10^{-8}\) WΩ/K² is slightly below the Lorenz number of a single parabolic band at this \(S\), about \(1.83\times10^{-8}\) WΩ/K² for acoustic-phonon scattering, so it leaves no room for lattice heat conduction.

## A thermocouple is a different connection

A p-type and an n-type leg joined at the hot end are electrically in series but thermally in parallel. Current \(I\) flows from hot to cold in the p leg and returns through the n leg. The leg voltages, hot minus cold, are \(R_pI-S_p\Delta T\) and \(-R_nI-S_n\Delta T\). Their difference shows that \(R=R_p+R_n\) and \(S=S_p-S_n\). At open circuit neither leg carries current, so \(K=K_p+K_n\). With \(|S_i|\sqrt T=\sqrt{\zeta_iR_iK_i}\),

\[
S^2T\le\zeta_0\left(\sqrt{R_pK_p}+\sqrt{R_nK_n}\right)^2\le\zeta_0(R_p+R_n)(K_p+K_n),
\]

where the last step is the inequality used in (6). The bound therefore holds here too, but the preferred signs differ. Leg A with its n-type mirror image gives 0.80 as a thermocouple and zero when joined fully in parallel, where the Seebeck voltages cancel. The better element sets a ceiling, while the worse one sets no floor.

## What each derivation assumes

Both derivations assume linear response, Onsager symmetry, figures of merit taken at the same \(T\), and elements whose coefficients do not change on joining. They use positivity in different places.

The first needs only that the matrices, or their inverses, add and that each is positive. It never asks what happens inside the device, and it extends to further elements by repetition, but it does not give the size of the loss. The second needs the state of the joint and the explicit Peltier coefficient \(TS\). In return it gives the values (7) and (8) and identifies the loop current and the Peltier heating. Positivity enters there as \(G_i>0\) and \(K_i>0\), which make the weights and penalties nonnegative.

An active element shows that positivity cannot be dropped. Put A in parallel with an element having the same \(G\) and \(S\) but \(K=-0.5\) mW/K. The total thermal conductance falls to 1.0 mW/K while \(GS^2\) doubles, and the joined value is 2.4, above A's 0.80. In the first proof \(D(L_2)\) is no longer positive semidefinite; in the second a weight has become negative. In a magnetic field \(L\) need not be symmetric, and neither proof applies as written.

The restriction to one temperature matters for segmented legs. Consider a span from 250 to 350 K and two segments, each with the dimensions and coefficients of A. Suppose that each of two materials has one third of A's electrical conductivity throughout the segment that does not suit it. With Joule heat included, the best efficiencies are 2.75 % and 2.77 % for the single materials and 4.75 % for the segmented leg. The bound is not violated, because each material is the better one in its own half.

## The real case

The coefficients of A and B are rough values typical of p-type bismuth telluride at two doping levels, and a figure of merit somewhat below 1 is ordinary for such material near room temperature. Real devices add passive parts. Two contacts, each of \(10^{-6}\) Ω cm² and with no thermal resistance, lower A's value from 0.80 to 0.784. A thermal contact resistance adds the penalty \(q\) of (8): with \(10^{-6}\) m² K/W per contact the value is 0.780, and with \(10^{-5}\) m² K/W it is about 0.74. Still air of 0.026 W/(m K), with legs filling a quarter of the area, lowers it separately to 0.760. If the surroundings are at the cold-end temperature, black-body radiation from the sides has a conductance of about 1.6 % of \(K\). Because the leg cools along its length, the heat drawn at the hot end rises by only about a third of that, 0.5 %. The coefficients also vary along the leg: if \(S\propto T\), electrical conductivity \(\propto1/T\) and thermal conductivity is fixed, \(\zeta\) changes by 6.7 % from end to end over 10 K. With constant coefficients, the same span and Joule heat raise the series efficiency relative to Carnot by 1.4 to 1.6 % over its linear value, depending on which leg is hot. It stays near 0.125, below the 0.148 of A alone over that span.

The assumption most open to doubt in a finely mixed material is that joining leaves the elements unchanged. If interfaces alter the scattering of carriers or of lattice vibrations, the constituents have new Onsager matrices, and the bound must be applied to those. For separate millimetre legs at one working temperature, with coefficients measured on the legs themselves, the search for the highest figure of merit can stop at the best leg. This rule does not extend to the largest temperature drop of a Peltier cooler, which lies outside linear response. There, two segments with equal figures of merit but different Seebeck coefficients, the lower one at the cold end, can outperform a uniform leg. With constant coefficients and the hot end at 300 K, the model element C at the cold end of A reaches a drop of 83 K, against 70 K for A alone and 54 K for the reverse order. With B in place of C, whose figure of merit is lower, a coarse scan over its length gains less than 1 K. Further values for the worked legs are in the numerical output.

## Computed results

```
T = 300 K, leg length 1 mm, area 1 mm2
input A: S 200 uV/K, sigma 1000 S/cm, kappa 1.5 W/(m K)
input B: S 120 uV/K, sigma 2500 S/cm, kappa 2.5 W/(m K)
leg A: R 10.000 mOhm, S 200.00 uV/K, K 1.5000 mW/K
   zT 0.8000, best efficiency/Carnot 0.1459
leg B: R 4.000 mOhm, S 120.00 uV/K, K 2.5000 mW/K
   zT 0.4320, best efficiency/Carnot 0.0895
parallel: R 2.857 mOhm, S 142.86 uV/K, K 4.1371 mW/K
   zT 0.5180, best efficiency/Carnot 0.1040
series: R 14.480 mOhm, S 170.00 uV/K, K 0.9375 mW/K
   zT 0.6387, best efficiency/Carnot 0.1228
couple A, n-type B: R 14.000 mOhm, S 320.00 uV/K, K 4.0000 mW/K
   zT 0.5486, best efficiency/Carnot 0.1089
coupling r: A 0.6667, B 0.5493
chain: 0.05000 <= 0.05641 <= 0.05706 A/K
parallel, open circuit, dT 10 K: loop current 57.14 mA
parallel: extra K from loop current 0.1371 mW/K
series, equal end temperatures, 0.1 A from A to B: joint warms by 0.600 K
series: extra R from Peltier heat 0.480 mOhm
A with C (same zT, S_C 120 uV/K, K_C 0.54 mW/K), parallel: zT 0.7191
A with C (same zT, S_C 120 uV/K, K_C 0.54 mW/K), series: zT 0.7191
A with its n-type mirror: parallel zT 0.0000, thermocouple zT 0.8000
A parallel to active element, K -0.50 mW/K: zT 2.400
series, span 10 K, A hot: efficiency/Carnot 0.1245, shift +1.36 %
series, span 10 K, B hot: efficiency/Carnot 0.1248, shift +1.56 %
A alone, span 10 K: efficiency/Carnot 0.1480
A, two contacts of 1e-06 Ohm cm2: zT 0.7843
A, air 0.026 W/(m K), fill 0.25: zT 0.7605
A, black side radiation / K (upper size): 1.63 %
zT drift over 10 K if S~T, sigma~1/T, kappa fixed: 6.7 %
span 100 K, sigma 3 times lower in the wrong half:
   material good when hot 2.75 %, good when cold 2.77 %, segmented 4.75 %
random pairs tested: 3000; largest zT(joined)/zT(better):
   parallel 0.99995, series 0.99997, couple 0.99960
```
